# How Interface Traps Raise the Subthreshold Swing of a Thin-Oxide Transistor

**Question**

I am stuck on this exercise: *Show that $10^{13}$ interface traps per eV per square centimetre raise the 300 K subthreshold swing to about 87 mV per decade, for 1 nm equivalent oxide and negligible depletion capacitance.*

I know that without traps the swing is $(k_BT/q)\ln 10$, about 60 mV per decade. Three things stop me from going further.

1. Trapped charge looks to me like fixed charge. That should shift the threshold voltage, so why does it change the slope?
2. The trap density is given per eV. How does it become a capacitance?
3. With a drain voltage applied, traps near the drain see a different Fermi level from traps near the source. Does the swing then depend on the drain voltage?

**Answer**

The slope changes because the trapped charge is not fixed: as the gate voltage rises, more traps fall below the Fermi level and fill. Part of each gate-voltage step then goes into supporting the new trapped charge, and only the rest moves the channel potential. Your other two questions are settled by following this charge through the electrostatics and then through the current.

**Model and conventions**

Take an n-channel transistor with a long gate, biased below threshold. Let $\psi$ be the source Fermi energy minus the energy of the lowest channel subband edge, divided by $q>0$. In subthreshold the edge lies above the Fermi level, so $\psi<0$. Raising the electrostatic potential of the channel lowers the edge, so a change in $\psi$ equals the change in that potential.

Let $V$ be the downward shift of the electron quasi-Fermi energy along the channel, divided by $q$. It runs from 0 at the source to $V_D$ at the drain. The local electron population is therefore governed by

$$\eta=\psi-V .$$

The gate insulator has capacitance per area $C_{ox}=\varepsilon_{SiO_2}/\mathrm{EOT}$, where EOT is the thickness of SiO$_2$ with the same capacitance as the whole insulator. The charge on the gate is $C_{ox}(V_G-\psi)$, with constant work-function offsets absorbed in $V_G$. It is balanced by the charge beneath the insulator:

$$C_{ox}(V_G-\psi)=qn+q(N_t-N_0)+C_b\psi. \tag{1}$$

Here $n$ is the electron sheet density, $N_t$ the density of filled traps, and $N_0$ the value of $N_t$ at which the interface is neutral. Whether the traps are donors or acceptors affects $N_0$ alone, a constant that drops out of every derivative. The last term is the charge induced in the depletion layer or substrate, up to another constant. The exercise sets $C_b=0$; I keep it for now to show what "negligible" requires.

**From a density per eV to a capacitance**

Measure the trap energy $E$ from the local subband edge and let the traps fill the gap, from $-E_g$ to 0, with uniform density $D_{it}$. If they are in equilibrium with the channel electrons,

$$N_t=D_{it}\int_{-E_g}^{0}f\,dE,\qquad f=\frac{1}{1+\exp[(E-q\eta)/k_BT]} .$$

Since $f$ depends on $E-q\eta$ alone, $\partial f/\partial\eta=-q\,\partial f/\partial E$. The added trap charge per volt is then

$$q\frac{dN_t}{d\eta}=-q^2D_{it}\int_{-E_g}^{0}\frac{\partial f}{\partial E}\,dE
=q^2D_{it}\,[f(-E_g)-f(0)] .$$

When the Fermi level is many $k_BT$ from both ends of the trap band, the lowest traps are full, $f(-E_g)\simeq1$, and the highest are empty, $f(0)\simeq0$. Hence

$$C_{it}=q^2D_{it}. \tag{2}$$

In this formula $D_{it}$ is per joule. One eV is $q\times1$ V, so dividing a density per eV by $q\times 1$ V cancels one factor of $q$:

$$C_{it}=\frac{(1.602\times10^{-19}\ \mathrm{C})(10^{13}\ \mathrm{cm^{-2}})}{1\ \mathrm V}=1.602\ \mathrm{\mu F/cm^2}.$$

**The voltage divider**

Well below threshold, $qn$ changes far less than the trap charge, so drop it from the derivative of (1). At a fixed point in $V$, $d\eta=d\psi$, and

$$C_{ox}(dV_G-d\psi)=C_{it}\,d\psi+C_b\,d\psi .$$

Collecting the $d\psi$ terms gives

$$\frac{dV_G}{d\psi}=m=1+\frac{C_{it}+C_b}{C_{ox}}. \tag{3}$$

To see this at work, raise $\psi$ by 1 mV. The traps take up $10^{13}\times10^{-3}=10^{10}$ electrons per cm$^2$. Supporting that charge costs an extra $C_{it}/C_{ox}$ mV across the insulator, on top of the 1 mV given to the channel.

**The current, including the drain voltage**

The electron current follows the gradient of the quasi-Fermi energy. For width $W$ and mobility $\mu$, its magnitude is $I_D=W\mu qn\,dV/dx$. In steady state $I_D$ is the same at every $x$. Integrating over the gate length $L$, with constant $\mu$, gives

$$I_D=\frac{W}{L}\mu q\int_0^{V_D}n\,dV. \tag{4}$$

For nondegenerate electrons $n=N_{2D}\exp(\eta/v_T)$, where $v_T=k_BT/q$ and $N_{2D}$ is the effective density of states of the subband. We need $\eta$ as a function of $V$. Differentiate (1) along the channel at fixed $V_G$, again without $qn$:

$$-C_{ox}\,d\psi=C_{it}(d\psi-dV)+C_b\,d\psi
\quad\Rightarrow\quad
\frac{d\psi}{dV}=\frac{C_{it}}{C_{ox}+C_{it}+C_b}.$$

So $\psi$ is not constant along the channel. Traps near the drain hold fewer electrons, and the potential there is higher. Subtracting $dV$,

$$\frac{d\eta}{dV}=-a,\qquad a=\frac{C_{ox}+C_b}{C_{ox}+C_{it}+C_b}.$$

With $n_0$ the density at the source, $n=n_0\exp(-aV/v_T)$, and (4) becomes

$$I_D=\frac{W}{L}\mu q n_0\frac{v_T}{a}\left[1-\exp\left(-\frac{aV_D}{v_T}\right)\right]. \tag{5}$$

This answers your third question for a uniform trap density. The drain voltage and the trap response along the channel do change the current, but through a factor that contains no $V_G$. At fixed $V_D$ the gate acts through $n_0$ alone, so

$$\frac{d\ln I_D}{dV_G}=\frac{d\ln n_0}{d\psi}\frac{d\psi}{dV_G}=\frac{1}{v_T}\,\frac1m .$$

The swing is the gate voltage per factor of ten in current. Since $\log_{10}I_D=\ln I_D/\ln10$,

$$S=\frac{dV_G}{d\log_{10}I_D}=\frac{k_BT}{q}\ln10\left(1+\frac{C_{it}+C_b}{C_{ox}}\right). \tag{6}$$

**The numbers**

With relative permittivity 3.9 for SiO$_2$ and $1\ \mathrm{nm}=10^{-7}$ cm,

$$C_{ox}=\frac{3.9\times8.854\times10^{-14}\ \mathrm{F/cm}}{10^{-7}\ \mathrm{cm}}=3.453\ \mathrm{\mu F/cm^2},
\qquad \frac{C_{it}}{C_{ox}}=\frac{1.602}{3.453}=0.464 .$$

At 300 K, $v_T=25.852$ mV, so the trap-free swing is $25.852\times2.3026=59.53$ mV/decade. Setting $C_b=0$,

$$S=59.53\times1.464=87.15\ \mathrm{mV/decade}\simeq 87\ \mathrm{mV/decade},$$

which is the required result.

The excess over the trap-free value is proportional to $D_{it}\times\mathrm{EOT}$. With $10^{12}$ traps per eV per cm$^2$ and the same oxide, the swing is 62.3 mV/decade. With the original traps and 2 nm EOT it is 114.8 mV/decade. A thinner equivalent oxide helps because the same trapped charge then costs less gate voltage.

**A device with these numbers**

Consider an undoped III-V body 10 nm thick under an HfO$_2$ gate insulator. An undoped, fully depleted body has no depletion edge that moves with the gate, which is why $C_b$ can be small, provided the back interface of the body carries few traps. I take these rough values: effective mass 0.05 electron masses, effective gap 0.8 eV, gate length 1 μm and $V_D=0.05$ V. With relative permittivity 20, a single HfO$_2$ layer of 1 nm EOT is $20/3.9=5.13$ nm thick.

At $n_0=10^7$ cm$^{-2}$, with $N_{2D}=5.40\times10^{11}$ cm$^{-2}$, the Fermi level lies

$$k_BT\ln(N_{2D}/n_0)=0.282\ \mathrm{eV}$$

below the subband edge. That is about $11k_BT$ from the top of the trap band and $20k_BT$ from the bottom, so (2) is justified.

As a test of the derivation, I solved (1) numerically along this channel, summing the Fermi occupation over a fine grid of trap levels and keeping $qn$. I then integrated (4) and differentiated the logarithm of the current. The swing came out as 87.15 mV/decade, in agreement with (6). The drain factor $[1-\exp(-aV_D/v_T)]/a$ was 1.0733, both from the integral and from the formula.

The practical cost is a poorer switch. Start from $n_0=10^9$ cm$^{-2}$ and lower the gate by 0.3 V. Without traps the current falls by $300/59.53=5.04$ decades; with them it falls by $300/87.15=3.44$ decades. For equal starting currents, the trap-laden device has about 40 times the off-current. This counts the electron channel current alone. The trap-free end point puts the Fermi level 0.46 eV below the subband edge, past midgap, where generation or tunnelling leakage may set a floor and reduce the ratio.

**When the traps cannot follow**

Your picture of fixed charge is correct in the opposite limit. If the gate moves too fast for the traps to exchange electrons, $N_t$ is constant in (1), $C_{it}$ disappears from (3), and for $C_b=0$ the swing returns to 59.53 mV/decade. The frozen charge merely shifts the gate voltage at which a given current flows. The numerical model with frozen occupations gives the same value.

To estimate the dividing time scale, consider a trap at the Fermi level, where $f=1/2$. Equilibrium requires equal capture and emission, so the emission rate equals the capture rate $\sigma v n_s$, with $\sigma$ the capture cross-section, $v$ the thermal speed and $n_s$ the electron volume density. Writing $n_s=N_c\exp(-\Delta/k_BT)$, with $\Delta$ the depth of the Fermi level and $N_c$ the bulk effective density of states,

$$\tau=\frac{\exp(\Delta/k_BT)}{\sigma vN_c}.$$

For $\Delta=0.282$ eV and a rough $\sigma=10^{-16}$ cm$^2$, this is about 40 μs. The occupation relaxes at the sum of the capture and emission rates, so a trap at the Fermi level responds in about half that time. Cross-sections can differ from this by orders of magnitude, and $\tau$ scales as $1/\sigma$. It also grows tenfold for each further 60 meV of depth, but only until the Fermi level nears midgap, where exchange with holes takes over and the response quickens again. Equation (6) therefore describes a slow sweep, not switching at gigahertz rates.

**When the trap density is not uniform**

If $D_{it}$ depends on energy, the gate samples it through the thermal window $-\partial f/\partial E$. Expanding $D_{it}$ about the Fermi level, the linear term vanishes because this window is symmetric. Its variance is $\pi^2(k_BT)^2/3$, so to second order

$$D_{\mathrm{eff}}=D_{it}(E_F)+\frac{\pi^2}{6}(k_BT)^2D_{it}''(E_F).$$

As an example, let the density be $10^{13}$ at midgap and rise quadratically to twice that at both gap edges. At $n_0=10^7$ cm$^{-2}$ the Fermi level is $0.400-0.282=0.118$ eV above midgap. The profile there is larger than at midgap by $(0.118/0.4)^2=0.087$, and the thermal term adds 0.014, so $D_{\mathrm{eff}}=1.101\times10^{13}$. Equation (6) then gives 89.9 mV/decade. The numerical model, run at a drain bias of 1 mV to keep the Fermi level nearly uniform, gives 89.93. At $n_0=10^6$ cm$^{-2}$ it gives 88.11. The swing now varies with gate voltage and, more weakly, with drain voltage, so a single measured value reports on the traps near one energy, not on the whole gap.

**Near threshold**

Equation (6) also fails when the channel electrons are no longer few. At fixed $V_D=0.05$ V and uniform traps, with the electrons treated as a sheet at the interface as in (1), the numerical local swing is 87.23 mV/decade at $n_0=10^9$ cm$^{-2}$, 88.01 at $10^{10}$ and 96.11 at $10^{11}$.

The rise at $10^{10}$ can be traced to first order. Three corrections, each proportional to the local density, enter the swing:

- The electrons have their own capacitance, $q\,dn/d\psi=qn/v_T$. At $n_0$ this is 0.062 μF/cm$^2$, which adds $59.53\times0.062/3.453=1.07$ mV/decade.
- Degeneracy slows the growth of $n$. From $n=N_{2D}\ln(1+e^{\eta/v_T})$, one finds $d\ln n/d\eta\simeq(1-n/2N_{2D})/v_T$. With $n_0/N_{2D}=0.0185$, this adds $87.15\times0.0093=0.81$.
- The trap band ends at the subband edge, where now $f(0)\simeq n/N_{2D}$. This reduces $C_{it}$ and removes $27.62\times0.0185=0.51$.

The sum is 1.37 mV/decade at the source density. In the current integral each correction is weighted by $n$, and the mean density is

$$\frac{\int n^2dV}{\int n\,dV}=\frac{n_0}{2}\left(1+e^{-aV_D/v_T}\right)=0.63\,n_0 .$$

The predicted rise is thus $0.63\times1.37=0.87$ mV/decade, against $88.01-87.15=0.86$ from the full model. These figures understate the rise for a 10 nm body. There the electrons sit near mid-body, and their own charge lifts the subband edge relative to the surface by about $0.40\,qn/C_{body}$, with $C_{body}=1.24$ μF/cm$^2$ the capacitance of the body. At $10^{10}$ this adds $59.53\times0.062\times1.464\times0.40/1.24=1.7$ at the source density, or 1.1 after weighting. A self-consistent Schrödinger-Poisson solution gives 89.1 mV/decade at $10^{10}$ and about 107 at $10^{11}$.

**How this compares with real devices**

A trap density of $10^{13}$ per eV per cm$^2$ is high: it represents a poor III-V interface, and a good one is nearer $10^{12}$, both as rough figures. One assumption that real gate stacks commonly break is the uniform trap density. Between $n_0=10^6$ and $10^7$ cm$^{-2}$ the quadratic profile above raises the swing by 1 to 3 mV/decade at 1 mV drain bias (0.8 to 2.3 at 0.05 V), and it does so by more as the Fermi level nears the subband edge. A tenfold better interface with uniform traps brings the swing down to 62.3. Mobility may also vary with gate voltage. If it rose by 10% per decade of electron density, each such decade would give $1+\log_{10}1.1=1.041$ decades of current, and the swing would read 83.7 instead of 87.15.

Several other neglected effects can be sized for the same device:

- **Body coupling.** A 100 nm buried oxide in series with the body gives $C_b=0.0336$ μF/cm$^2$. This is 1% of $C_{ox}$, and (6) gives 87.7 mV/decade. But (6) assumes that the subband edge follows the surface potential. With a field across the body, the edge follows the potential at mid-body, which moves less by the fraction $C_b/2C_{body}=0.0136$, where $C_{body}=1.24$ μF/cm$^2$ is the capacitance of the 10 nm body. The swing is then $87.72/(1-0.0136)=88.9$ mV/decade. "Negligible" therefore means both $C_b\ll C_{ox}+C_{it}$ and $C_b\ll 2C_{body}$. This assumes a trap-free back interface. Traps there add their capacitance in parallel with the buried oxide: $10^{12}$ per eV per cm$^2$ raises the swing to about 97 mV/decade, and $10^{13}$ to about 139.
- **Temperature.** At 400 K, with $D_{it}$ unchanged, the swing is 116 mV/decade, since (6) is proportional to $T$.
- **Short-channel coupling.** The thin-layer estimate of the electrostatic scale length, $\sqrt{(\varepsilon_{body}/\varepsilon_{SiO_2})\,t_{body}\,\mathrm{EOT}}$, is 6 nm for a body permittivity of 14. The body and the HfO$_2$ are not thin beside this length, and allowing for their thickness raises it to about 9 nm. The drain field also spreads through the 100 nm buried oxide, where it decays more slowly, over about 33 nm if the substrate below is a grounded conductor. The gate is still 30 times longer. A gate only a few scale lengths long would let the drain control the barrier and invalidate (3).
- **Gate insulator.** If the interface is neutral with the Fermi level at midgap, the trap charge at $n_0=10^7$ cm$^{-2}$ produces 0.11 MV/cm in the HfO$_2$, against a rough breakdown field of 4 MV/cm. For a 2 eV barrier and a tunnelling mass of 0.15 electron masses, the estimated leakage of channel electrons to the gate is below $10^{-8}$ of the channel current, taking a mobility of 2000 cm$^2$/Vs. Leakage assisted by defects in the insulator is not included.
- **Band-to-band tunnelling.** Let the drain Fermi level lie a rough 0.2 eV above its band edge. At $n_0=10^7$ cm$^{-2}$ the channel valence edge is then $0.8-0.282-0.05-0.2=0.268$ eV below the drain conduction edge, so the direct tunnelling window is closed. A larger drain voltage or a more negative gate would open it and put a floor under the off-current.

For this long, slowly swept device at low drain bias, with a trap-free back interface, only temperature among these effects can move the swing as much as the traps do, and that takes a change of about $300\times27.62/87.15=95$ K. The numerical output below lists the model parameters.

## Table of computed values

```
Temperature: 300 K; EOT: 1.0 nm
Trap density: 1.0e+13 /(eV cm2)
SiO2 relative permittivity: 3.9
Thermal voltage: 25.852 mV
Oxide capacitance: 3.453 uF/cm2
Trap capacitance: 1.602 uF/cm2
Capacitance ratio C_it/C_ox: 0.4640
Swing without traps: 59.53 mV/decade
Swing with traps, formula: 87.15 mV/decade
Swing with traps, numerical model: 87.15 mV/decade
Swing with frozen traps, model: 59.53 mV/decade
Swing for 1e12 traps/(eV cm2): 62.29 mV/decade
Swing for 2 nm EOT: 114.76 mV/decade
Gate interval: 0.3 V, from 1e9 electrons/cm2
Current drop without traps: 5.04 decades
Current drop with traps: 3.44 decades
Off-current increase: factor 39.5
HfO2 permittivity: 20; thickness: 5.13 nm
Body: 10 nm, permittivity 14
Buried oxide: 100 nm; gate length: 1000 nm
Mass: 0.05 electron masses; effective gap: 0.8 eV
Drain bias: 0.05 V; mobility: 2000 cm2/Vs
Reference electron density: 1.0e+07 /cm2
Band density N2D: 5.40e+11 /cm2
Fermi level below subband edge: 0.282 eV
Drain factor, model: 1.0733
Drain factor, formula: 1.0733
Body capacitance: 0.0336 uF/cm2
Swing with body capacitance: 87.72 mV/decade
Local swing at 1e+08 electrons/cm2: 87.15 mV/decade
Local swing at 1e+09 electrons/cm2: 87.23 mV/decade
Local swing at 1e+10 electrons/cm2: 88.01 mV/decade
Local swing at 1e+11 electrons/cm2: 96.11 mV/decade
Swing at 400 K: 116.19 mV/decade
Uneven traps, swing at 1e6 /cm2: 88.11 mV/decade
Uneven traps, swing at 1e7 /cm2: 89.93 mV/decade
Capture cross-section (rough): 1e-16 cm2
Trap emission time at Fermi level: 40.0 us
HfO2 field from trap charge: 0.107 MV/cm
HfO2 breakdown field (rough): 4 MV/cm
Tunnel barrier: 2.0 eV; mass: 0.15 m_e
HfO2 tunnelling probability: 3.2e-13
Gate leakage / channel current: 2.1e-09
Electrostatic scale length: 5.99 nm
Gate length / scale length: 167
Drain Fermi level above band edge (rough): 0.2 eV
Margin against band-to-band tunnelling: 0.268 eV
```
